# Ground level of a GaAs quantum well with a nonparabolic band

## The problem

A GaAs layer of width $L=5$ nm confines an electron along $z$ between hard walls at $z=\pm L/2$. The electron has no motion in the plane of the layer. Its energy $E$ is counted from the conduction-band edge of GaAs, and the bulk dispersion along $z$ is

$$E(1+aE)=\frac{\hbar^2k^2}{2m},\qquad m=0.067\,m_e,\qquad a=0.64\ \text{eV}^{-1}.$$

"Hard wall" means here that the conduction-band envelope function $f(z)$ vanishes at both walls. Where is the ground level, and how far does it lie below the level of a parabolic band ($a=0$) with the same $m$ and $L$?

## A tempting solution

The lowest envelope that vanishes at both walls is $f=\cos(\pi z/L)$, so $k=\pi/L=0.6283\ \text{nm}^{-1}$. With $\hbar^2/(2m_e)=0.0381$ eV nm², the parabolic level is

$$\varepsilon=\frac{\hbar^2\pi^2}{2mL^2}=\frac{0.0381\times0.6283^2}{0.067}\ \text{eV}=224.5\ \text{meV}.$$

In a nonparabolic band the mass depends on energy. The mass of a moving electron is the ratio of its crystal momentum to its group velocity, $m_v=\hbar k/v$ with $v=\hbar^{-1}\,dE/dk$. Differentiating the dispersion with respect to $k$ gives

$$(1+2aE)\frac{dE}{dk}=\frac{\hbar^2k}{m}
\quad\Rightarrow\quad
m_v=\frac{\hbar^2k}{dE/dk}=m(1+2aE).$$

The factor $1+2aE$ follows from its square. At $k=\pi/L$ the dispersion reads $E(1+aE)=\varepsilon$, so

$$(1+2aE)^2=1+4aE(1+aE)=1+4a\varepsilon .$$

With $4a\varepsilon=0.5747$ the factor is $\sqrt{1.5747}=1.2549$, and $m_v=0.0841\,m_e$. The heavier mass now goes into the formula for the level in a box:

$$E=\frac{\hbar^2\pi^2}{2m_vL^2}=\frac{224.5\ \text{meV}}{1.2549}=178.9\ \text{meV}\qquad\text{(wrong)}.$$

## Where it fails

The answer contradicts its own intermediate result. For $E=178.9$ meV the factor $1+2aE$ would be $1+1.28\times0.1789=1.229$, not the 1.2549 that was used.

The velocity mass itself is correct. The fault is the last step, where it enters $\hbar^2k^2/(2m_v)$. To see what that expression assumes, write the energy as the integral of its own slope, starting from the band edge:

$$E(k)=\int_0^k\frac{dE}{dk'}\,dk'=\int_0^k\frac{\hbar^2k'}{m_v(k')}\,dk'.$$

If $m_v$ is constant, it can be taken out of the integral, and $\hbar^2k^2/(2m_v)$ results. Here it is not constant: it grows from $0.067\,m_e$ at the band edge to $0.0841\,m_e$ at $k=\pi/L$. The tempting solution uses the final, largest mass over the whole range. It therefore makes the slope too small at every smaller $k'$, and the energy comes out too low.

The integral can be done correctly. Let $s=\hbar^2k'^2/(2m)$, so that $ds=(\hbar^2k'/m)\,dk'$. The identity found above, applied at each $k'$, gives $m_v=m\sqrt{1+4as}$. Hence

$$E=\int_0^{\varepsilon}\frac{ds}{\sqrt{1+4as}}=\frac{\sqrt{1+4a\varepsilon}-1}{2a}.$$

The wrong solution replaces the integrand by its smallest value, $1/\sqrt{1+4a\varepsilon}$.

## The right solution

One step still has to be justified: that $k=\pi/L$ survives in a nonparabolic band. A dispersion relation describes plane waves in a uniform crystal and says nothing about walls. A wave equation is needed.

The simplest one that gives this dispersion couples the conduction envelope $f$ to one valence envelope $g$. The valence edge lies at $-G$, and the coupling is linear in momentum, with strength $P$. With the phase of $g$ chosen so that both functions are real,

$$Ef=-P\,g',\qquad (E+G)\,g=P\,f'.$$

The second equation gives $g=Pf'/(E+G)$. Inserting this in the first and multiplying by $E+G$ gives

$$E(E+G)f=-P^2f''.$$

Divide by $G$ and choose $P^2=G\hbar^2/(2m)$:

$$E\left(1+\frac EG\right)f=-\frac{\hbar^2}{2m}f''.$$

For a plane wave, $-f''=k^2f$, and the given dispersion appears with $a=1/G$. The value $a=0.64$ per eV thus corresponds to a model gap $G=1.5625$ eV, close to the real gap of GaAs, roughly 1.5 eV. The closeness is only a rough check: $G$ is a fitting parameter here, and the further terms considered below move $a$ by about $0.1$ per eV at the same gap and mass.

At a given $E$ this is the ordinary equation of a particle in a box. With $f(\pm L/2)=0$ the lowest solution is again $f=\cos(\pi z/L)$, so $-f''=(\pi/L)^2f$ and

$$aE^2+E-\varepsilon=0,\qquad E=\frac{-1\pm\sqrt{1+4a\varepsilon}}{2a}.$$

The upper sign gives the conduction level:

$$E=\frac{1.2549-1}{2\times0.64}\ \text{eV}=199.1\ \text{meV}.$$

The lower sign gives $-1.76$ eV. The two roots add up to $-1/a=-G$, so this one equals $-G-E$. It lies below the valence edge and is a valence state of the same model.

The ground level is therefore at about 199 meV (0.199 eV), which is 25 meV or 11 % below the parabolic level.

## Which mass belongs in the box formula

Writing the quadratic equation as $E=\varepsilon/(1+aE)$ shows that the box formula does hold with a modified mass,

$$E=\frac{\hbar^2\pi^2}{2m_cL^2},\qquad m_c=m(1+aE)=0.067\times1.1274\,m_e=0.0755\,m_e .$$

The increase of this confinement mass over $m$ is half that of the velocity mass. The same factor of two appears in the energy when $a\varepsilon$ is small. From $\sqrt{1+x}=1+x/2-x^2/8+x^3/16-\dots$ with $x=4a\varepsilon$,

$$E=\varepsilon-a\varepsilon^2+2a^2\varepsilon^3-\dots,$$

whereas the tempting formula gives $\varepsilon/\sqrt{1+4a\varepsilon}=\varepsilon-2a\varepsilon^2+\dots$ and so doubles the leading correction.

The series is a poor tool for this well. One correction gives $224.5-32.3=192.2$ meV, and the next term, $+9.3$ meV, brings it to 201.5 meV. The expansion parameter $4a\varepsilon=0.57$ is below one, so the series converges, but slowly. Solving the quadratic equation is less work.

Two limits show how the level depends on width. In a wide well $a\varepsilon\ll1$, and $E\approx\varepsilon$ falls as $1/L^2$. In the opposite limit, $a\varepsilon\gg1$, the quadratic term dominates:

$$E\approx\sqrt{\frac{\varepsilon}{a}}=\frac{\pi P}{L},$$

so the level grows only as $1/L$. This second limit is a property of the formula, not of GaAs: at such energies other bands matter, and the two-band dispersion cannot be trusted.

## What "hard wall" has to mean

The state has two components, and the problem prescribes the behaviour of one of them. To see which physical wall does this, let the material outside the well have its conduction edge raised by $C$ and its valence edge lowered by $D$, with the same coupling $P$. For $z>L/2$,

$$(E-C)f=-P\,g',\qquad (E+G+D)\,g=P\,f'.$$

Eliminating $g$ gives $P^2f''=(C-E)(E+G+D)f$. For $E<C$ the decaying solution is $f\propto e^{-\kappa z}$ with

$$\kappa^2=\frac{2m_b(C-E)}{\hbar^2},\qquad m_b=m\,\frac{E+G+D}{G},$$

where $P^2=G\hbar^2/(2m)$ was used. Inside the well, the same definition with $D=0$ gives $m_w=m(1+E/G)$, and $k^2=2m_wE/\hbar^2$.

For finite steps, $f$ and $g$ are both continuous at the interface; a jump in either would put an infinite derivative into equations whose other terms are finite. Since $g$ is proportional to $f'/m_w$ inside and to $f'/m_b$ outside, with the same factor $Pm/G$, the quantity $f'/\text{mass}$ is continuous. For the even state $f=\cos kz$, dividing this condition by the continuity of $f$ gives

$$\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}=\frac1\hbar\sqrt{\frac{2(C-E)}{m_b}} .$$

Now let $C\to\infty$ at fixed $D$. The right side grows without limit, so $kL/2\to\pi/2$ and $f$ vanishes at the wall. This is the wall of the problem, and the level is 199.1 meV.

If instead $C$ and $D$ grow together, with $C=D$, then $m_b\to mD/G$ and the right side tends to the finite value $\sqrt{2G/m}/\hbar$. Using $k/m_w=2E/(\hbar^2k)$ on the left, and $\hbar k=\sqrt{2mE(E+G)/G}$, one finds

$$\tan\frac{kL}{2}=\frac{\hbar k}{2E}\sqrt{\frac{2G}{m}}=\sqrt{\frac{E+G}{E}} .$$

The tangent is finite, so $f$ does not vanish at the wall. Solving this condition numerically gives 139.4 meV. Both walls are impenetrable, yet the levels differ by 60 meV. In a two-band model the words "infinite barrier" do not fix the answer; the condition $f=0$ does.

## Beside a real well

GaAs wells are commonly grown between layers of AlGaAs. For about 30 % aluminium, rough offsets are $C=250$ meV and $D=130$ meV. Such a barrier is far from hard for a level near 200 meV. Solving the matching condition numerically with these offsets gives a ground level of 79.1 meV, which is 120 meV below the hard-wall result. The finite barrier (mostly penetration of the envelope, with a few meV from the mass step at the interface) is thus nearly five times as large an effect as the 25 meV under study.

The lowering by nonparabolicity does not carry over either. Three versions of the finite well, with the same width and offsets, show this:

- Constant masses, $0.067\,m_e$ in the well and the band-edge value $0.0833\,m_e$ in the barrier: 78.1 meV.
- Energy-dependent mass in the well only: 77.0 meV.
- Energy-dependent masses in both materials: 79.1 meV.

The matching condition explains the two opposite shifts. Its left side, $2E\tan(kL/2)/(\hbar^2k)$, rises with $E$, and its right side falls, so they cross once below the hard-wall level. At a given $E$, a heavier well mass means a larger $k$. Because $\tan x/x$ increases with $x$ up to $\pi/2$, the left side becomes larger and the crossing moves down. In the barrier the level lies below the conduction edge, where $m_b$ is smaller than its edge value. This makes the right side larger and moves the crossing up. For these parameters the second shift wins, and nonparabolicity raises the level by 1 meV. The barrier mass $0.0833\,m_e$ is a consequence of using the same $P$ in both materials; the tabulated mass for 30 % aluminium is nearer $0.092\,m_e$. If the coupling in the barrier is reduced to give that mass (with $f$ and $Pg$ continuous), the constant-mass and fully nonparabolic levels become 75.8 and 76.9 meV: both about 2 meV lower, with the rise still about 1 meV. Once $P$ differs between the materials, the matching rule is an extra assumption: with $Pf$ and $g$ continuous instead, the nonparabolic level is 81.3 meV, so the finite-well level is uncertain by about 4 meV on this account.

The remaining uncertainties can be sized within the hard-wall model, changing one input at a time:

- One more monolayer of GaAs, roughly 0.283 nm, lowers the level to 180.3 meV. This shift of 19 meV is about three quarters of the lowering by nonparabolicity. It belongs to the hard wall; in the finite well above, one monolayer moves the level by only about 5 meV.
- A lighter band-edge mass of $0.063\,m_e$, a rough value for 300 K, raises it to 210.4 meV at fixed $a$. The gap also shrinks at 300 K; scaling $G$ by $1.42/1.52$ as well gives about 209 meV.
- Changing $a$ by $0.1$ per eV moves it to 202.4 meV (smaller $a$) or 196.1 meV (larger $a$).

The two-band form can also be compared with a model that has two valence bands, the light-hole band and the spin-orbit split band. Take a rough gap $E_g=1.52$ eV and a rough splitting $\Delta=0.34$ eV. The conduction state couples to the two bands with strengths $\sqrt{2/3}\,P_3k$ and $\sqrt{1/3}\,P_3k$, and $P_3$ is fixed by the same band-edge mass through

$$\frac{\hbar^2}{2m}=\frac{P_3^2}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right).$$

The highest eigenvalue of this three-by-three matrix at $k=\pi/L$ is 199.7 meV, against 198.6 meV for two bands with the same gap of 1.52 eV, so the extra band raises the level by about 1 meV. Remote bands and the free-electron kinetic term are left out of both models, and they matter more. In the three-band matrix, with $P_3$ refitted to the same band-edge mass, adding the free-electron term $\hbar^2k^2/(2m_e)$ to the conduction diagonal gives 201.2 meV, and a usual GaAs value including remote bands, $-2.88\,\hbar^2k^2/(2m_e)$, gives about 195 meV. At $k=\pi/L$ these two versions amount to effective values $a\approx0.58$ and $0.76$ per eV. They keep the extra terms only to order $k^2$, so they show how sensitive the level is and do not replace the given $a$.

Finally, the L valleys of bulk GaAs begin roughly 290 meV above the conduction edge. That is 91 meV above the hard-wall level, or about 3.5 times the thermal energy of 25.9 meV at 300 K. The calculated ground state therefore belongs to the central valley that the dispersion describes.

The figure of 199 meV is thus the answer to the hard-wall problem as posed. For a level to compare with a real AlGaAs-clad well, the finite barrier has to be included first, and nonparabolicity must then be treated in both materials.
